# Why Air Drag Limits the Speed of a Wafer-Bonding Front

## Definitions and conventions

Two flat, identical wafers bond along a straight front that moves at constant speed \(U\) in the \(+x\) direction. In the frame of the front, the bonded region is \(x<0\) and the open gap \(h(x)\) is at \(x>0\). A prime means \(d/dx\). The air overpressure \(p\) is measured from the ambient pressure \(p_a\) and is positive when it pushes the wafers apart. SI units are used in the algebra.

The adhesion energy \(W\) is the energy released per unit bonded area, counted once for the pair of surfaces. Each wafer has thickness \(t\), density \(\rho\), Young modulus \(E\), Poisson ratio \(\nu\) and bending stiffness

\[
B=\frac{Et^3}{12(1-\nu^2)} .
\]

The air has viscosity \(\eta\) and mean free path \(\lambda\). The wafers are treated as thin plates with small slopes, the air as isothermal, and the adhesion as acting at contact. Far from the front the plates have no imposed curvature.

## What drives the front

By symmetry each wafer is displaced by \(h/2\), so \(B(h/2)''''=p\). With \(D=B/2\),

\[
Dh''''=p. \tag{1}
\]

The bending energy of the two plates per unit area is \(2\times\tfrac12B(h''/2)^2=\tfrac12Dh''^2\). Suppose the contact point, at \(x=a\), advances by \(\delta a\) while the plates are held far ahead. The energy changes because the shape changes and because the open region shortens:

\[
\delta E=\int_a^\infty Dh''\,\delta h''\,dx-\tfrac12Dh''(a)^2\delta a .
\]

Two integrations by parts turn the integral into \(\int Dh''''\delta h\,dx\) plus a tip term \(-Dh''(a)\,\delta h'(a)\). The slope must vanish at the new contact point, so \(\delta h'(a)=-h''(a)\delta a\), and the tip term is \(+Dh''(a)^2\delta a\). The other boundary term vanishes because \(\delta h(a)=-h'(a)\delta a=0\). Hence

\[
\delta E=\tfrac12Dh''(a)^2\delta a+\int_a^\infty p\,\delta h\,dx .
\]

The integral is the work done by the air. The first term is the bending energy that adhesion must supply at the tip. Placing the tip at \(x=0\),

\[
W=\tfrac12Dh''(0)^2 . \tag{2}
\]

Adhesion thus fixes the curvature at the tip. Bending carries the energy forward to the region where air is being expelled.

## What the air does

In a thin gap the air velocity \(u(z)\), measured relative to the wafers, obeys \(\eta\,d^2u/dz^2=p'\). Maxwell's first-order slip estimate for diffusely scattering walls, accurate only for gaps well above \(\lambda\) (kinetic theory gives a slip length nearer \(1.15\lambda\)), is \(u=\lambda\,du/dz\) at \(z=0\) and \(u=-\lambda\,du/dz\) at \(z=h\). The solution and its average across the gap are

\[
u=-\frac{p'}{2\eta}\left[z(h-z)+\lambda h\right],\qquad
\bar u=-\frac{h(h+6\lambda)}{12\eta}\,p' . \tag{3}
\]

For a steady front, conservation of air mass reads \([\rho_g h(\bar u-U)]'=0\), where \(\rho_g\) is the air density. If no air remains in the bonded region, the constant flux is zero and \(\bar u=U\). The density has cancelled, so compression does not alter this relation. Equation (3) then gives

\[
p'=-\frac{12\eta U}{h(h+6\lambda)} . \tag{4}
\]

The pressure is highest near the tip and falls ahead of it.

## Why wall slip matters

Far ahead, where \(h\gg6\lambda\), equations (1) and (4) give \(Dh^{(5)}=-12\eta U/h^2\). Inserting \(h=Ax^n\) requires \(n-5=-2n\), so \(n=5/3\). The five derivatives produce the factor

\[
\frac53\cdot\frac23\cdot\left(-\frac13\right)\left(-\frac43\right)\left(-\frac73\right)=-\frac{280}{243},
\qquad A^3=\frac{243}{280}\,\frac{12\eta U}{D}.
\]

The curvature falls as \(x^{-1/3}\), as required far away. At the tip, however, this no-slip profile would have infinite curvature, and its drag integral \(\int dx/h\) would diverge. It cannot satisfy equation (2).

With constant \(\lambda\), the gap near the tip is \(h\simeq\tfrac12h''(0)x^2\). Equation (4) then gives \(p'\propto-x^{-2}\) and \(p\propto x^{-1}\). Integrating equation (1) once gives a logarithm in \(h'''\), and integrating again leaves \(h''\) finite. Slip therefore allows the tip condition to be met.

## The energy balance

Multiply equation (1) by \(h'\) and integrate over the open gap. The left side is

\[
D\left[h'''h'-\tfrac12h''^2\right]_0^\infty=\tfrac12Dh''(0)^2=W .
\]

The product \(h'''h'\) vanishes at the tip as \(x\ln x\) and far away as \(x^{-2/3}\). On the right, \(\int ph'dx=[ph]_0^\infty-\int p'h\,dx\), and \(ph\) also vanishes at both ends. Equation (4) gives

\[
W=12\eta U\int_0^\infty\frac{dx}{h+6\lambda}. \tag{5}
\]

The power dissipated per unit length of front is \(\int(-p')h\bar u\,dx\). Since \(\bar u=U\), this equals \(UW\), the rate at which adhesion releases energy. In this model all of that energy goes into viscous flow, with friction at the slipping walls included. The front is slow because the integral in equation (5) is large: the gap stays below a few micrometres over a length of millimetres.

## The speed law

Let \(h=6\lambda H\) and \(x=LX\). Equations (1) and (4) become

\[
\frac{6\lambda D}{L^5}H^{(5)}=-\frac{12\eta U}{36\lambda^2H(H+1)} .
\]

Choosing \(L^5=18D\lambda^3/(\eta U)\) removes all parameters:

\[
H^{(5)}=-\frac1{H(H+1)},\qquad H(0)=H'(0)=0,\quad H''(\infty)=0. \tag{6}
\]

Three conditions suffice for this fifth-order equation because the far condition counts three times. Small deviations from the \(X^{5/3}\) profile vary as \(X^m\) with \(m(m-1)(m-2)(m-3)(m-4)=560/243\), and \(H''(\infty)=0\) excludes the three roots \(m=4.08\) and \(2.56\pm0.36i\). Numerical solution gives \(K=H''(0)=2.083\). Integral iteration and collocation gave 2.0830 and 2.0829. In physical units \(h''(0)=6\lambda K/L^2\), so equation (2) gives

\[
L^2=6\lambda K\sqrt{\frac{D}{2W}},\qquad
L^5=(6\lambda K)^{5/2}\left(\frac{D}{2W}\right)^{5/4}.
\]

Substitution in \(U=18D\lambda^3/(\eta L^5)\) yields

\[
U=C\,\frac{W^{5/4}\lambda^{1/2}}{\eta D^{1/4}},\qquad
C=\frac{18\cdot2^{5/4}}{(6K)^{5/2}}=0.0775 . \tag{7}
\]

Stronger adhesion raises the driving energy and also opens the gap more steeply, so the exponent of \(W\) exceeds one. Stiffer wafers keep the gap narrow over a longer distance and slow the front.

## How large: two SiC wafers

The example uses two SiC wafers of radius 75 mm and thickness 0.35 mm. Rough inputs are \(E=450\) GPa, \(\nu=0.20\), \(\rho=3.2\) g/cm³ and \(W=20\) mJ/m², the last representing weak, dry adhesion. Air at 295 K and 760 Torr has \(\eta=18\) µPa s. With mean molecular mass \(m=29\) u,

\[
\lambda=\frac{\eta}{p_a}\sqrt{\frac{\pi k_BT}{2m}}=64.8\ \text{nm}.
\]

The stiffnesses are \(B=1.675\) N m and \(D=0.837\) N m, and equation (7) gives

\[
U=\frac{0.0775\,(0.020)^{5/4}(64.8\times10^{-9})^{1/2}}
{(18\times10^{-6})(0.837)^{1/4}}\ \text{m/s}
=0.0086\ \text{m/s}=0.86\ \text{cm/s}.
\]

The energy balance shows where this number comes from. The front length is \(L=1.92\) mm, the gap unit is \(6\lambda=389\) nm, and the scaled integral \(\int dX/(H+1)\) is 2.17. With unrounded factors, the integral in equation (5) is therefore \(2.17L/(6\lambda)\approx1.075\times10^4\), and

\[
U=\frac{0.020}{12(18\times10^{-6})(1.075\times10^4)}\ \text{m/s}\approx0.0086\ \text{m/s}.
\]

Half of the energy is dissipated within 3.1 mm of the tip, where the gap is below about 0.7 µm.

The shear-wave speed is 7.7 km/s, about \(9\times10^5\) times the front speed. Plate inertia adds \((\rho t/2)U^2h''\) to the left side of equation (1). One wafer radius ahead of the front, this term is about \(6\times10^{-7}\) of the bending term. Inertia therefore does not set the pace in this example.

## Air that cannot escape

A constant slip length is doubtful near contact, where the air is compressed. The pressure scale is

\[
\frac{6\lambda D}{L^4}=\frac{Dh''(0)^2}{6\lambda K^2}=\frac{W}{3\lambda K^2}=23.7\ \text{kPa},
\]

about a quarter of an atmosphere, and the model pressure grows as \(1/x\) towards the tip. Compression shortens the mean free path in inverse proportion to the absolute pressure \(P=p_a+p\), which weakens the slip that kept the tip curvature finite.

An extended calculation lets contact occur at a small gap \(h_0\), with air at pressure \(P_0\) left behind. That air is at rest, so the conserved flux gives \(\bar u/U=1-J/(Ph)\), with \(J=P_0h_0\). Repeating the energy integration gives

\[
W=\int_0^\infty(-p')h\,dx-(P_0-p_a)h_0 .
\]

Writing \(h=h\bar u/U+J/P\) in the integral separates two parts:

\[
W=\int_0^\infty(-p')h\frac{\bar u}{U}\,dx+
\left[J\ln\frac{P_0}{p_a}-J+p_ah_0\right].
\]

The first is viscous loss. The bracket is the work of isothermal compression, less the work done by the surrounding atmosphere.

| Contact gap | Speed | Viscous share | Tip pressure |
|---|---|---|---|
| 0.5 nm | 0.78 cm/s | 93 % | 16 atm |
| 1.0 nm | 0.82 cm/s | 94 % | 9 atm |
| 2.0 nm | 0.86 cm/s | 95 % | 6 atm |

Viscous flow remains the main sink, but in this model 5 to 7 % of the adhesion energy goes into compressing the trapped air. The speed is at most about 10 % below the constant-slip value for these gaps. At 2.0 nm the two speeds agree to the digits shown. This does not mean that trapping is absent: the extended model changes the slip, the contact gap and the amount of expelled air together, and their separate effects were not calculated. The table applies first-order slip at gaps far below \(\lambda\), so its entries are indicative only.

## Real wafers and practical use

Fronts in air commonly move at roughly centimetres per second, the scale found here. The wafer dimensions are ordinary, but the adhesion energy is at the weak end: hydrophilic oxide surfaces can have roughly 100 mJ/m². At that value, with the other inputs fixed, the pressure scale would be five times larger and exceed one atmosphere. Equation (7) should then be replaced by a compressed-air calculation; for a 1 nm contact gap the extended model gives a speed about 14 % below equation (7), with about a quarter of \(W\) spent on compression. Real surfaces are also rough and carry adsorbed water. If roughness lowers \(W\) by 10 %, equation (7) lowers the speed by about 12 %. Uptake of air by the surfaces was not sized. In a quasi-steady estimate with a free edge 75 mm ahead, a bow of 25 µm on each wafer changes the speed by about 2 %.

Other limits concern the gas and the outer gap. First-order slip is reliable only for gaps above roughly \(10\lambda\), yet about half of the dissipation occurs below that gap and about a fifth below \(\lambda\). A slip length 1.5 times larger raises the speed to 1.06 cm/s. At constant \(\lambda\), a flow law whose correction to the no-slip flow depends only on \(h/\lambda\) keeps the powers in equation (7) but changes \(C\). Kinetic theory gives more flow than first-order slip in gaps comparable with or below \(\lambda\), so \(C=0.0775\) is likely to be low; the correction was not calculated. For horizontal wafers, weight cancels from the gap equation if both bend freely and acts on the gap only through the support. The weight per unit area of one wafer equals the air overpressure 38 mm ahead of the front on the symmetric profile, and 45 mm ahead when the lower wafer is held flat. The far-field profile puts about a tenth of the dissipation beyond that point, but in a quasi-steady estimate with the lower wafer flat and a free edge 40 to 150 mm ahead, finite length and weight together change the speed by at most 3 % at 760 Torr and 9 % at 100 Torr. The effect of the initial gap was not sized. The front length is 5.5 wafer thicknesses, which favours plate theory for the speed, although its shear correction was not calculated. The trapped-air pressure peak is different: it halves within 0.09 to 0.2 mm, less than one thickness, and local elastic indentation changes the gap there by an estimated 0.4 to 0.9 nm, comparable with the contact gaps in the table. Adhesion is also not confined to the contact line on this scale: an attraction falling as \(h^{-3}\) and matched to \(W\) at a 1 nm contact exceeds the air overpressure out to about 0.2 mm, across the whole peak.

Within the range of equation (7), these controls follow when the other inputs are held fixed:

- **Ambient pressure.** Since \(\lambda\propto1/p_a\), the speed varies as \(p_a^{-1/2}\). At 100 Torr the model gives 2.4 cm/s. The pressure scale remains the same fraction of ambient, 0.23, while a fixed contact gap shrinks relative to \(\lambda\), so compression matters more: for a 1 nm contact gap the extended model gives 2.0 cm/s at 100 Torr, 16 % below the constant-slip value. The share of dissipation beyond the point where wafer weight equals the overpressure rises from about a tenth to nearly a fifth. This trend cannot be extended to vacuum, where air drag no longer sets the limit.
- **Thickness and support.** The speed varies as \(t^{-3/4}\). If one wafer is held rigidly flat, \(D\) becomes \(B\) and the speed falls to 0.72 cm/s.
- **Adhesion from speed.** Inverting equation (7) gives \(W\propto U^{4/5}\), so a 10 % speed error causes about an 8 % error in \(W\). Compression already lowers the exponent of \(W\) from 1.25 to about 1.17 at the inputs of the example (extended model, 1 nm contact gap). The gas-flow uncertainty in \(C\) also matters: in equation (7), a slip length 1.5 times larger would lower the inferred \(W\) by about 15 %. This use requires a straight, steady front, nearly flat wafers and a pressure scale well below ambient.

The values of the SiC example and of the table are in the numerical output below.

## Numbers as computed

```
INPUTS: rough SiC values and room air
Young modulus: 450 GPa
Poisson ratio: 0.20
SiC density: 3.2 g/cm3
thickness of each wafer: 0.35 mm
wafer radius: 75 mm
adhesion energy: 20 mJ/m2
air viscosity: 18 uPa s
temperature: 295 K
air pressure: 760 Torr
mean molecular mass of air: 29 u
SCALED FRONT
K by integral iteration: 2.08303
K by collocation: 2.08293
speed coefficient C: 0.07752
far coefficient, numerical: 0.95386
far coefficient, formula: 0.95386
scaled dissipation: 2.16954
scaled adhesion energy: 2.16951
CONSTANT-SLIP RESULT
mean free path and slip length: 64.8 nm
bending stiffness B of one wafer: 1.675 N m
combined stiffness D: 0.837 N m
gap curvature at tip: 0.2186 1/m
front length L: 1.924 mm
gap unit: 389 nm
front speed: 0.862 cm/s = 0.00862 m/s
integrated dissipation: 20.000 mJ/m2
half dissipated within: 3.077 mm
gap at that point: 692 nm
overpressure unit: 23.73 kPa
shear-wave speed: 7655 m/s
extensional plate-wave speed: 12103 m/s
shear-wave speed / front speed: 8.883e+05
COMPRESSED AIR LEFT AT CONTACT
gap 0.5 nm: speed 0.778 cm/s, viscous 92.7 %, stored 7.4 %, tip pressure 15.9 atm
gap 1.0 nm: speed 0.815 cm/s, viscous 93.8 %, stored 6.2 %, tip pressure 9.2 atm
gap 2.0 nm: speed 0.862 cm/s, viscous 94.7 %, stored 5.3 %, tip pressure 5.7 atm
OTHER NEGLECTED EFFECTS AND VARIATIONS
speed if slip is 1.5 times larger: 1.055 cm/s
speed if only one wafer bends: 0.725 cm/s
constant-slip speed at 100 Torr: 2.375 cm/s
front length / wafer thickness: 5.50
plate inertia / bending at one radius: 6.21e-07
gap one radius ahead: 164.4 um
reduced air Reynolds number there: 2.07e-04
weight per area of one wafer: 10.98 Pa
air pressure equals weight at: 37.8 mm
slip-flow factor, numerical / formula: 0.999998
```
